# Depolarising field of a ferroelectric film with one van der Waals gap, part 1

(Sections cited here and not found follow in the second part.)

## The field between ideal electrodes

Take a slab whose polarisation $P$ is rigid: it is uniform, points along the slab normal, and does not respond to any field. Such a slab acts electrically as two sheets of bound charge, $-P$ per unit area on the face where the polarisation begins and $+P$ on the face where it ends. Put the first face directly on a metal plate. Leave an empty gap of width $g$ between the second face and another metal plate, and join the plates by a wire, so that both are at potential zero.

The sheet $-P$ lies on a metal surface. The metal places $+P$ against it at no distance, and the pair has no effect elsewhere. What remains is one sheet of charge $+P$ standing between two grounded plates, at distance $d$ from one (the slab thickness) and $g$ from the other. Seen from the sheet, the plates form two capacitors in parallel, with capacitances per area $\varepsilon_0/d$ and $\varepsilon_0/g$. The potential of the sheet is its charge divided by the total capacitance:

$$\varphi_s=\frac{P}{\varepsilon_0/d+\varepsilon_0/g}=\frac{P\,d\,g}{\varepsilon_0(d+g)} .$$

The potential rises from zero to $\varphi_s$ across the slab, in the direction of $P$. The field is minus the slope of the potential, so the slab contains

$$E=-\frac{\varphi_s}{d}=-\frac{P\,g}{\varepsilon_0(d+g)} .$$

This is the depolarising field. It opposes the polarisation, and it vanishes when the gap closes, because the second sheet then also lies on metal. The wire equalises the plates, but it cannot bring their charge any closer to the sheet than the gap allows.

A real ferroelectric differs from this slab in one respect that matters at once: its electrons and its stiffer lattice vibrations respond to the field. Let the film occupy $0<x<d$ and the gap $d<x<d+g$, with metal on both sides. Positive fields and polarisations point along $+x$, from the film towards the gap. From here on, $P$ denotes the polarisation that the film would have at zero field, and it is held fixed. The remaining response is taken as linear, with a relative background permittivity $\varepsilon_b$. The displacement in the film is then

$$D=\varepsilon_0\varepsilon_b E_f+P ,$$

and in the gap, which has the permittivity of vacuum, it is

$$D=\varepsilon_0E_g .$$

The other assumptions are these. All quantities depend on $x$ alone, so the film is one domain and edges are ignored. There is no free charge in the film, in the gap or at the surface between them. The electrodes are ideal: their charge sits in a plane of no thickness, and the field inside them is zero. Their contact potentials match, so that joining them by a wire makes the total potential drop vanish.

That last condition concerns the sum of the drops, not each drop by itself:

$$E_f d+E_g g=0 .$$

Gauss's law in one dimension reads $dD/dx=\rho_{\rm free}$. With no free charge between the metals, $D$ has one value throughout the film and the gap. Since $P$ is uniform, $E_f$ is uniform too. Equating the two expressions for $D$ gives

$$\varepsilon_0E_g=\varepsilon_0\varepsilon_bE_f+P,
\qquad\text{so}\qquad
E_g=\varepsilon_bE_f+\frac{P}{\varepsilon_0}.$$

Insert this into the condition on the potential:

$$E_fd+g\left(\varepsilon_bE_f+\frac{P}{\varepsilon_0}\right)=0 .$$

Collecting the terms in $E_f$ gives $E_f(d+\varepsilon_bg)=-Pg/\varepsilon_0$. With the abbreviation

$$S=d+\varepsilon_bg ,$$

the field in the film is

$$\boxed{E_f=-\frac{P\,g}{\varepsilon_0(d+\varepsilon_bg)}=-\frac{P\,g}{\varepsilon_0S}} .$$

The condition on the potential then gives the field in the gap, $E_g=-E_fd/g$, or

$$E_g=\frac{P\,d}{\varepsilon_0S}.$$

For $\varepsilon_b=1$ the first result returns to that of the rigid slab. For other values the capacitor picture still holds, with the film's capacitance per area changed from $\varepsilon_0/d$ to $\varepsilon_0\varepsilon_b/d$.

The two equations that were solved do not say on which side of the film the gap lies. Moving the gap to the other side therefore leaves both fields unchanged, for the same direction of $P$. Reversing $P$ reverses both fields. In every case $E_f$ opposes $P$ and $E_g$ points along it.

The charge on the electrodes shows where the field comes from. There is no field inside the metal at $x<0$, so Gauss's law makes its surface charge equal to the displacement just outside:

$$\sigma_{\rm left}=D=\varepsilon_0E_g=P\,\frac{d}{S} .$$

The other electrode carries $-D$. Complete compensation would need $D=P$. The part of $P$ that is left without compensation is

$$1-\frac{D}{P}=\frac{S-d}{S}=\frac{\varepsilon_bg}{d+\varepsilon_bg}.$$

Solving the film's equation for its field gives $E_f=-(P-D)/(\varepsilon_0\varepsilon_b)$. The depolarising field is thus the field of the uncompensated charge, reduced by the background permittivity.

The symbol $P$ needs care, because the field also induces a polarisation in the background. The total polarisation is defined by $D=\varepsilon_0E_f+P_{\rm tot}$, and so

$$P_{\rm tot}=D-\varepsilon_0E_f
=\frac{Pd}{S}+\frac{Pg}{S}
=P\,\frac{d+g}{S}.$$

This means $P/S=P_{\rm tot}/(d+g)$, and the film field can equally be written

$$E_f=-\frac{P_{\rm tot}\,g}{\varepsilon_0(d+g)} .$$

There is no $\varepsilon_b$ in this form, since the background response is already inside $P_{\rm tot}$. The two formulas describe the same field. Putting $P_{\rm tot}$ into the boxed formula would count the background twice.

The limits follow from $S$. When $g$ goes to zero with $d$ fixed, $E_f$ goes to zero. For a thick film, $d\gg\varepsilon_bg$, the sum $S$ is close to $d$, and

$$E_f\simeq-\frac{Pg}{\varepsilon_0d},\qquad E_g\simeq\frac{P}{\varepsilon_0}.$$

The film field then falls as $1/d$, but the voltage across the film does not fall. It approaches $Pg/\varepsilon_0$ in magnitude, a value set by the gap. For $d\ll\varepsilon_bg$ the sum is close to $\varepsilon_bg$, and $E_f\simeq-P/(\varepsilon_0\varepsilon_b)$. This is the field of a film without any compensating charge. A continuum description may fail before a film is thin enough to reach it.

The field also has a cost in energy. Let the polarisation be built up slowly from zero. At an intermediate value $P'$ the field does work $E_f\,dP'$ per unit volume on the growing polarisation, so an outside agent must supply $-E_f\,dP'$. The joined electrodes exchange charge at zero voltage and contribute no work. Per unit area of film, the stored energy is

$$W=-d\int_0^P E_f(P')\,dP'
=\frac{dg}{\varepsilon_0S}\int_0^PP'\,dP'
=\frac{P^2dg}{2\varepsilon_0S}.$$

The same result follows from the energy held in the fields, including that of the linear background:

$$\frac{\varepsilon_0\varepsilon_b}{2}E_f^2d+\frac{\varepsilon_0}{2}E_g^2g
=\frac{P^2}{2\varepsilon_0S^2}\left(\varepsilon_bg^2d+d^2g\right)
=\frac{P^2dg}{2\varepsilon_0S^2}\left(\varepsilon_bg+d\right),$$

and the last bracket is $S$. Differentiation gives back the field, $E_f=-(1/d)\,dW/dP$. This relation is needed when $P$ is allowed to adjust.

For numbers, take rough values in the range of the layered ferroelectric CuInP$_2$S$_6$ near room temperature: $P=4.0\ \mu{\rm C/cm^2}$, $d=50$ nm and $\varepsilon_b=10$. The gap is given an electrostatic width $g=0.20$ nm. This is not the distance between the outermost nuclei of film and metal. Electron clouds extend into that space from both sides, and $g$ is the width of vacuum that would produce the same voltage drop. It is the least certain of the inputs. The gaps between the layers inside the film are not counted in $g$, because their effect belongs to the averaged $P$ and $\varepsilon_b$.

With these values $P/\varepsilon_0=45.18$ MV/cm and $S=50+10\times0.20=52.00$ nm. The fields are

$$E_f=-45.18\times\frac{0.20}{52.00}=-0.1738\ {\rm MV/cm},$$

$$E_g=45.18\times\frac{50}{52.00}=43.44\ {\rm MV/cm}.$$

The film field equals $-0.01738$ V/nm. The inputs justify no more than $-0.17$ MV/cm; the further digits are kept so that the arithmetic can be followed. Across 50 nm the film drop is $-0.869$ V, and the gap drop is $+0.869$ V. The drops cancel as required, although the fields differ by a factor $d/g=250$.

The electrodes carry $4.0\times50/52.00=3.85\ \mu{\rm C/cm^2}$, which leaves 3.85 % of $P$ uncompensated. (The two figures agree by accident of the chosen values.) The total polarisation is 3.86 $\mu{\rm C/cm^2}$. A compensation that is better than 96 % complete still leaves a field of 0.17 MV/cm, because the whole of $P$ without compensation would give $P/(\varepsilon_0\varepsilon_b)=4.5$ MV/cm, and 3.85 % of this is 0.17 MV/cm. The stored energy is half the product of sheet charge and potential, $\tfrac12P\varphi_s$ with $\varphi_s=0.869$ V, or 17.4 mJ/m$^2$.

With $P$, $g$ and $\varepsilon_b$ held fixed, the film field is $-0.753$ MV/cm at 10 nm, $-0.411$ MV/cm at 20 nm and $-0.045$ MV/cm at 200 nm. From 50 to 200 nm the thickness grows by a factor of 4, while the field falls by the slightly smaller factor $202/52=3.9$, because $S$ contains the fixed length $\varepsilon_bg=2$ nm.

Two numerical calculations bear on these formulas. The first solves Poisson's equation on a grid for a given polarisation profile, with both metals at zero potential. For the film above, its fields agree with the formulas to within one part in a million, and so does the film field when the gap lies on the other side. The second takes the value of the total polarisation from the first and from then on uses no permittivity. It represents this polarisation by 25 layers, each a pair of oppositely charged sheets, and adds the potentials of all the sheets between grounded plates. The mean field in the film again agrees with $-0.1738$ MV/cm to within one part in a million. This supports the form written with $P_{\rm tot}$ and the distinction between the two polarisations.

## How far real contacts and films move the result

The film has thickness $d=50$ nm, zero-field polarisation $P=4.0\ \mu{\rm C/cm^2}$ directed towards the gap, and background permittivity $\varepsilon_b=10$. The gap has electrostatic width $g=0.20$ nm, and $S=d+\varepsilon_bg=52$ nm. With ideal, matched and short-circuited electrodes, the fields in film and gap are

$$E_f=-\frac{Pg}{\varepsilon_0S}=-0.174\ {\rm MV/cm},\qquad
E_g=\frac{Pd}{\varepsilon_0S}=43.4\ {\rm MV/cm}.$$

The film surface at the gap lies at the potential $\varphi_s=-E_fd=0.869$ V relative to the metals, and the energy per area is $W=P^2dg/(2\varepsilon_0S)=17.4$ mJ/m$^2$. In what follows each assumption is relaxed by itself, with the other inputs unchanged. The resulting shifts need not add when several act together.

A wire equalises the Fermi levels of two metals, not the electrostatic potentials just outside them. If the work functions differ, or if the contact with the film carries its own dipole layer, an offset $V=\varphi(0)-\varphi(d+g)$ remains. Free charge may also collect at the film surface, with density $\sigma_s$ at $x=d$. The displacement then jumps by $\sigma_s$ there, and the two basic equations become

$$\varepsilon_0E_g=\varepsilon_0\varepsilon_bE_f+P+\sigma_s,\qquad E_fd+E_gg=V .$$

Dividing the first by $\varepsilon_0$ and inserting $E_g$ in the second gives

$$E_f(d+\varepsilon_bg)+\frac{(P+\sigma_s)g}{\varepsilon_0}=V,
\qquad\text{so}\qquad
E_f=\frac{V-(P+\sigma_s)g/\varepsilon_0}{S}.$$

The surface charge adds to $P$, and a charge $\sigma_s=-P$ would remove the depolarising field. The offset adds a field $V/S$ that does not reverse with $P$. For a mismatch of 0.50 V its size is 0.096 MV/cm, or 55 % of the ideal depolarising field. It weakens the opposing field for one direction of polarisation and strengthens it for the other, so the two directions are no longer equivalent.

Real metals screen over a finite depth. In the Thomas–Fermi model the potential inside a metal decays as $e^{-s/\lambda}$ with depth $s$. If the field at the metal's surface is $E_m$, the potential drop inside it is

$$\int_0^\infty E_me^{-s/\lambda}\,ds=E_m\lambda .$$

Let the metal have no lattice polarisation of its own, so that $D=\varepsilon_0E_m$ at its surface. The same $D$ passes through the whole stack, and therefore $E_m=E_g$ at both electrodes, including the one that touches the film. The condition of zero total drop becomes

$$E_fd+E_g(g+2\lambda)=0 .$$

The fields for ideal electrodes are now known, together with the changes made by a contact offset and by a given surface charge, and the zero-drop condition has been extended to metals that screen over a finite depth. What remains is to solve that condition for the film field, and then to treat charge trapped at the film surface, the softening of the polarisation and the division into stripes.
